**Mean potential of a crystal built from neutral units**

For a neutral spherical charge density $\rho$ repeated with one unit per cell volume $V$, the mean potential relative to vacuum is $-\int\rho r^2d^3r/(6\varepsilon_0V)$. For non-spherical units without dipole, $Q_{ij}=\int\rho\,r_ir_j\,d^3r$, and a wide slab with normal $n$ has the mean $-Q_{nn}/(2\varepsilon_0V)$. The program asserts these formulas against explicit lattice sums of Gaussian charges for cube-shaped and slab-shaped samples, and against the constant missing from a plane-wave sum. It also asserts that the radially integrated potential of a computed carbon atom agrees with its second moment, and that this moment does not depend on the origin. For benzene at 0.125 nm³ per molecule, the output gives 6.84 V from free atoms and 5.28 V from the Hartree–Fock molecular density. The mean potentials of two separate wide slabs, one with flat-lying and one with edge-on parallel molecules at its faces, differ by 1.38 V. The program also prints the shifts due to basis set and functional, and a point-quadrupole estimate of 0.11 V for the shift from induced surface dipoles. With the Hartree–Fock density on the same lattice, this shift is only 0.01 to 0.02 V, and its size depends strongly on the packing.

## Check in Python

```python
# Result under test: a neutral spherical charge density rho, repeated with one
# unit per cell volume V, has the mean potential (zero far outside the crystal)
#     phi_mean = -(1/(6 eps0 V)) * integral of rho r^2 over all space.
# For non-spherical units without dipole, Q_ij = integral of rho r_i r_j:
#     wide slab with normal n: -Q_nn/(2 eps0 V);  centre of a large cube: -trace(Q)/(6 eps0 V).
# Units inside the program: charge e, length nm, potential V, unless noted.
import numpy as np
from scipy import constants as const
from scipy.special import erf
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9          # V nm
COULOMB = E_OVER_EPS0 / (4 * np.pi)                    # V nm
BOHR = const.physical_constants['Bohr radius'][0] * 1e9  # nm


def mean_from_trace(trace_q, volume):
    return -E_OVER_EPS0 * trace_q / (6 * volume)


def mean_from_slab(q_nn, volume):
    return -E_OVER_EPS0 * q_nn / (2 * volume)


# ---------- lattice sums of Gaussian charges (charge, z position, width) -----
cell = 0.5
volume = cell**3
sphere_unit = [(1.0, 0.0, 0.075), (-1.0, 0.0, 0.125)]
rod_unit = [(1.0, 0.15, 0.075), (1.0, -0.15, 0.075), (-2.0, 0.0, 0.125)]


def lattice_sites(half):
    axes = [np.arange(-h, h + 1) * cell for h in half]
    return np.stack(np.meshgrid(*axes, indexing='ij'), -1).reshape(-1, 3)


def potential_at(point, unit, sites):
    total = 0.0
    for charge, height, width in unit:
        shift = point - sites - np.array([0.0, 0.0, height])
        dist = np.sqrt((shift**2).sum(axis=1))
        total += charge * np.sum(erf(dist / (np.sqrt(2) * width)) / dist)
    return COULOMB * total


def central_cell_mean(unit, half):
    sites = lattice_sites(half)
    line = ((np.arange(6) + 0.5) / 6 - 0.5) * cell
    mesh = np.stack(np.meshgrid(line, line, line), -1).reshape(-1, 3)
    return np.mean([potential_at(p, unit, sites) for p in mesh])


def wide_slab_mean(unit, normal):
    # the finite lateral width leaves an error proportional to 1/width
    values, widths = [], []
    for n in (10, 20):
        half = [n, n, n]
        half[normal] = 1
        values.append(central_cell_mean(unit, half))
        widths.append(n + 0.5)
    return ((widths[1] * values[1] - widths[0] * values[0])
            / (widths[1] - widths[0]))


sphere_trace = sum(3 * q * w**2 for q, z, w in sphere_unit)
sphere_formula = mean_from_trace(sphere_trace, volume)
sphere_cube = central_cell_mean(sphere_unit, (2, 2, 2))
sphere_slab = central_cell_mean(sphere_unit, (4, 4, 1))
assert abs(sphere_cube - sphere_formula) < 1e-5
assert abs(sphere_slab - sphere_formula) < 1e-5

rod_zz = sum(q * (z**2 + w**2) for q, z, w in rod_unit)
rod_xx = sum(q * w**2 for q, z, w in rod_unit)
rod_cube = central_cell_mean(rod_unit, (10, 10, 10))
rod_slab_z = wide_slab_mean(rod_unit, 2)
rod_slab_x = wide_slab_mean(rod_unit, 0)
rod_cube_formula = mean_from_trace(rod_zz + 2 * rod_xx, volume)
rod_z_formula = mean_from_slab(rod_zz, volume)
rod_x_formula = mean_from_slab(rod_xx, volume)
assert abs(rod_cube - rod_cube_formula) < 5e-3
assert abs(rod_slab_z - rod_z_formula) < 5e-3
assert abs(rod_slab_x - rod_x_formula) < 5e-3

# ---------- constant missing from a plane-wave sum without G = 0 -------------
idx = np.arange(-9, 10)
g_vecs = np.stack(np.meshgrid(idx, idx, idx), -1).reshape(-1, 3)
g_vecs = g_vecs[(g_vecs**2).sum(axis=1) > 0] * 2 * np.pi / cell
g_sq = (g_vecs**2).sum(axis=1)
rho_g = sum(q * np.exp(-g_sq * w**2 / 2) for q, z, w in sphere_unit)
missing = []
for point in (np.array([0.03, 0.05, 0.08]), np.array([0.21, 0.17, 0.02])):
    wave_sum = E_OVER_EPS0 / volume * np.sum(
        rho_g / g_sq * np.cos(g_vecs @ point))
    absolute = potential_at(point, sphere_unit, lattice_sites((3, 3, 3)))
    missing.append(absolute - wave_sum)
assert max(abs(m - sphere_formula) for m in missing) < 1e-5


# ---------- second moments of computed densities, in e nm^2 ------------------
def second_moments(mol, dm, origin=(0.0, 0.0, 0.0)):
    origin = np.array(origin)                          # bohr
    with mol.with_common_orig(origin):
        rr = mol.intor('int1e_rr').reshape(3, 3, mol.nao, mol.nao)
    pos = mol.atom_coords() - origin
    nuclear = np.einsum('a,ax,ay->xy', mol.atom_charges(), pos, pos)
    return (nuclear - np.einsum('xyij,ji->xy', rr, dm)) * BOHR**2


def free_atom(symbol, spin):
    mol = gto.M(atom=symbol + ' 0 0 0', basis='aug-cc-pvdz', spin=spin,
                verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, np.asarray(mf.make_rdm1()).sum(axis=0)


c_mol, c_dm = free_atom('C', 2)
h_mol, h_dm = free_atom('H', 1)
c_trace = np.trace(second_moments(c_mol, c_dm))
h_trace = np.trace(second_moments(h_mol, h_dm))
h_exact = -3 * BOHR**2
assert abs(h_trace / h_exact - 1) < 0.02
moved = np.trace(second_moments(c_mol, c_dm, (2.6, 0.4, -0.7)))
assert abs(moved - c_trace) < 1e-5 * abs(c_trace)

# carbon: angular average over icosahedron vertices, then Gauss's law
golden = (1 + np.sqrt(5)) / 2
vertices = []
for s in (1, -1):
    for t in (golden, -golden):
        vertices += [(0, s, t), (s, t, 0), (t, 0, s)]
vertices = np.array(vertices, float) / np.sqrt(1 + golden**2)
x = np.linspace(0, 1, 5001)[1:]
radius = 30 * x**3                                     # bohr
jac = 90 * x**2
density = np.zeros_like(radius)
for v in vertices:
    ao = c_mol.eval_gto('GTOval_sph', radius[:, None] * v)
    density += np.einsum('pi,ij,pj->p', ao, c_dm, ao) / len(vertices)
inside = cumulative_trapezoid(4 * np.pi * radius**2 * density * jac, x,
                              initial=0)
shells = cumulative_trapezoid(4 * np.pi * radius * density * jac, x, initial=0)
phi_atom = (6 - inside) / radius - (shells[-1] - shells)   # hartree/e
phi_integral = trapezoid(4 * np.pi * radius**2 * phi_atom * jac, x)
c_direct = phi_integral * COULOMB * BOHR**2            # V nm^3
c_formula = mean_from_trace(c_trace, 1.0)
assert abs(c_direct / c_formula - 1) < 1e-3

# ---------- benzene: ring in the xy plane, z is the molecular normal ---------
cc_bond, ch_bond = 0.139, 0.108                        # nm
atoms = []
for k in range(6):
    direction = np.array([np.cos(k * np.pi / 3), np.sin(k * np.pi / 3), 0.0])
    atoms.append(('C', tuple(10 * cc_bond * direction)))
    atoms.append(('H', tuple(10 * (cc_bond + ch_bond) * direction)))


def benzene(basis, xc=None, guess=None):
    mol = gto.M(atom=atoms, basis=basis, unit='Angstrom', verbose=0)
    mf = scf.RHF(mol) if xc is None else dft.RKS(mol)
    if xc is not None:
        mf.xc = xc
        mf.grids.level = 1
    mf = mf.density_fit()
    mf.conv_tol = 1e-9 if xc is None else 1e-7
    mf.kernel(dm0=guess)
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    return mol, mf, dm, second_moments(mol, dm)


small_mol, small_mf, small_dm, q_small = benzene('cc-pvdz')
q_pbe0 = benzene('cc-pvdz', 'pbe0', small_dm)[3]
q_tzvp = benzene('def2-tzvp')[3]
mol, mf, dm, q_mol = benzene('aug-cc-pvdz')
q_xx, q_yy, q_zz = np.diag(q_mol)
assert abs(q_xx - q_yy) < 1e-3 * abs(q_xx)

atoms_trace = 6 * (c_trace + h_trace)
phi_atoms = mean_from_trace(atoms_trace, volume)
phi_mol = mean_from_trace(np.trace(q_mol), volume)
phi_small = mean_from_trace(np.trace(q_small), volume)
phi_tzvp = mean_from_trace(np.trace(q_tzvp), volume)
phi_pbe0 = mean_from_trace(np.trace(q_pbe0), volume)
phi_flat = mean_from_slab(q_zz, volume)
phi_edge = mean_from_slab(q_xx, volume)
face_gap = phi_flat - phi_edge
face_gap_tzvp = mean_from_slab(q_tzvp[2, 2] - q_tzvp[0, 0], volume)
bonding_shift = phi_mol - phi_atoms
assert phi_atoms > phi_mol > 0 and phi_flat > phi_edge
assert abs(phi_tzvp / phi_mol - 1) < 0.03
assert abs(phi_pbe0 - phi_small) < abs(bonding_shift)

# the Gaussian-unit form, evaluated in esu and cm, then turned into volts
charge_esu = const.e * const.c * 10
phi_statvolt = (-2 * np.pi / (3 * volume * 1e-21)
                * charge_esu * np.trace(q_mol) * 1e-14)
assert abs(phi_statvolt * const.c * 1e-6 / phi_mol - 1) < 1e-6

# ---------- neglected: induced dipoles in the top layer of the flat face -----
# Point quadrupoles overstate the field at this spacing: the Hartree-Fock
# density on the same lattice gives a shift of only 0.01 to 0.02 V.
field_au = 0.002
energy_zero = mf.e_tot
z_matrix = mol.intor('int1e_r')[2]
h_field = mf.get_hcore() + field_au * z_matrix
mf.get_hcore = lambda *args: h_field
mf.kernel(dm0=dm)
assert mf.converged
alpha_au = -np.einsum('ij,ji', z_matrix, mf.make_rdm1()) / field_au
alpha_energy = -2 * (mf.e_tot - energy_zero) / field_au**2
assert abs(alpha_energy / alpha_au - 1) < 0.02
alpha = alpha_au * BOHR**3                             # nm^3

theta = q_zz - q_xx                                    # axial quadrupole
arm = 0.01
below = lattice_sites((30, 30, 6))
below = below[below[:, 2] < -0.5 * cell]
surface_field = 0.0                                    # V/nm along z
for weight, height in ((1, arm), (1, -arm), (-2, 0.0)):
    sep = -below - np.array([0.0, 0.0, height])
    dist = np.sqrt((sep**2).sum(axis=1))
    surface_field += (COULOMB * weight * theta / (2 * arm**2)
                      * np.sum(sep[:, 2] / dist**3))
plane = lattice_sites((200, 200, 0))
plane_r = np.sqrt((plane**2).sum(axis=1))
depolarization = np.sum(plane_r[plane_r > 0]**-3)      # nm^-3
dipole = alpha * surface_field / COULOMB / (1 + alpha * depolarization)
induction_shift = -E_OVER_EPS0 * dipole / cell**2

# ---------- report -----------------------------------------------------------
print("MODEL UNITS OF GAUSSIAN CHARGES")
print(f"cubic cell edge                        {cell:.3f} nm")
print(f"cell volume                            {volume:.4f} nm^3")
print(f"e/eps0                                 {E_OVER_EPS0:.4f} V nm")
print(f"spherical unit, integral rho r^2       {sphere_trace:.5f} e nm^2")
print(f"spherical unit, formula                {sphere_formula:.5f} V")
print(f"spherical unit, cube sum               {sphere_cube:.5f} V")
print(f"spherical unit, slab sum               {sphere_slab:.5f} V")
print(f"missing plane-wave constant, point 1   {missing[0]:.5f} V")
print(f"missing plane-wave constant, point 2   {missing[1]:.5f} V")
print(f"rod unit, Qzz and Qxx          {rod_zz:.5f} {rod_xx:.5f} e nm^2")
print(f"rod unit, cube: sum, formula     {rod_cube:.4f} {rod_cube_formula:.4f} V")
print(f"rod unit, slab z: sum, formula   {rod_slab_z:.4f} {rod_z_formula:.4f} V")
print(f"rod unit, slab x: sum, formula   {rod_slab_x:.4f} {rod_x_formula:.4f} V")
print("FREE ATOMS, UHF/aug-cc-pVDZ")
print(f"C atom, integral rho r^2               {c_trace:.5f} e nm^2")
print(f"H atom, integral rho r^2               {h_trace:.5f} e nm^2")
print(f"H atom, exact value                    {h_exact:.5f} e nm^2")
print(f"C atom, integral of phi, radial        {c_direct:.5f} V nm^3")
print(f"C atom, integral of phi, formula       {c_formula:.5f} V nm^3")
print("BENZENE, RHF/aug-cc-pVDZ, ROUGH CRYSTAL VOLUME")
print(f"C-C and C-H bond lengths               {cc_bond:.3f} {ch_bond:.3f} nm")
print(f"volume per molecule                    {volume:.4f} nm^3")
print(f"sum of free atoms, integral rho r^2    {atoms_trace:.4f} e nm^2")
print(f"molecule, Qxx                          {q_xx:.4f} e nm^2")
print(f"molecule, Qzz                          {q_zz:.4f} e nm^2")
print(f"molecule, trace of Q                   {np.trace(q_mol):.4f} e nm^2")
print(f"mean potential, free atoms             {phi_atoms:.3f} V")
print(f"mean potential, molecule, trace        {phi_mol:.3f} V")
print(f"same, Gaussian units                   {phi_statvolt:.5f} statV")
print(f"mean potential, flat-lying face        {phi_flat:.3f} V")
print(f"mean potential, edge-on face           {phi_edge:.3f} V")
print(f"flat minus edge-on                     {face_gap:.3f} V")
print("CONVERGENCE AND NEGLECTED EFFECTS")
print(f"trace mean, cc-pVDZ                    {phi_small:.3f} V")
print(f"trace mean, def2-TZVP                  {phi_tzvp:.3f} V")
print(f"shift def2-TZVP minus aug-cc-pVDZ      {phi_tzvp - phi_mol:.3f} V")
print(f"flat minus edge-on, def2-TZVP          {face_gap_tzvp:.3f} V")
print(f"bonding: molecule minus free atoms     {bonding_shift:.3f} V")
print(f"bonding, relative to free atoms        {100*bonding_shift/phi_atoms:.1f} %")
print(f"PBE0 minus RHF, both cc-pVDZ           {phi_pbe0 - phi_small:.3f} V")
print(f"polarizability volume along normal     {alpha:.5f} nm^3")
print(f"axial quadrupole Qzz - Qxx             {theta:.5f} e nm^2")
print(f"field at top layer, flat face          {surface_field:.3f} V/nm")
print(f"in-plane dipole sum of 1/r^3           {depolarization:.1f} nm^-3")
print(f"induced dipole per top molecule        {dipole:.5f} e nm")
print(f"interior shift from induced dipoles    {induction_shift:.3f} V")
print("ALL CHECKS PASSED")
```

Output:

```
MODEL UNITS OF GAUSSIAN CHARGES
cubic cell edge                        0.500 nm
cell volume                            0.1250 nm^3
e/eps0                                 18.0951 V nm
spherical unit, integral rho r^2       -0.03000 e nm^2
spherical unit, formula                0.72381 V
spherical unit, cube sum               0.72381 V
spherical unit, slab sum               0.72381 V
missing plane-wave constant, point 1   0.72381 V
missing plane-wave constant, point 2   0.72381 V
rod unit, Qzz and Qxx          0.02500 -0.02000 e nm^2
rod unit, cube: sum, formula     0.3618 0.3619 V
rod unit, slab z: sum, formula   -1.8067 -1.8095 V
rod unit, slab x: sum, formula   1.4463 1.4476 V
FREE ATOMS, UHF/aug-cc-pVDZ
C atom, integral rho r^2               -0.03882 e nm^2
H atom, integral rho r^2               -0.00847 e nm^2
H atom, exact value                    -0.00840 e nm^2
C atom, integral of phi, radial        0.11707 V nm^3
C atom, integral of phi, formula       0.11707 V nm^3
BENZENE, RHF/aug-cc-pVDZ, ROUGH CRYSTAL VOLUME
C-C and C-H bond lengths               0.139 0.108 nm
volume per molecule                    0.1250 nm^3
sum of free atoms, integral rho r^2    -0.2837 e nm^2
molecule, Qxx                          -0.0667 e nm^2
molecule, Qzz                          -0.0857 e nm^2
molecule, trace of Q                   -0.2190 e nm^2
mean potential, free atoms             6.845 V
mean potential, molecule, trace        5.285 V
same, Gaussian units                   0.01763 statV
mean potential, flat-lying face        6.203 V
mean potential, edge-on face           4.825 V
flat minus edge-on                     1.378 V
CONVERGENCE AND NEGLECTED EFFECTS
trace mean, cc-pVDZ                    5.216 V
trace mean, def2-TZVP                  5.244 V
shift def2-TZVP minus aug-cc-pVDZ      -0.040 V
flat minus edge-on, def2-TZVP          1.355 V
bonding: molecule minus free atoms     -1.560 V
bonding, relative to free atoms        -22.8 %
PBE0 minus RHF, both cc-pVDZ           -0.089 V
polarizability volume along normal     0.00670 nm^3
axial quadrupole Qzz - Qxx             -0.01904 e nm^2
field at top layer, flat face          -0.475 V/nm
in-plane dipole sum of 1/r^3           72.0 nm^-3
induced dipole per top molecule        -0.00149 e nm
interior shift from induced dipoles    0.108 V
ALL CHECKS PASSED
```
